# How do I get the band parameters from the edges of a spin-flip continuum?

I have these values, made up for an exercise, for the electron gas in a CdMnTe quantum well. At $q=0$ the single-particle spin-flip continuum is a line at 4.00 meV. At $q_0$ = 30 μm⁻¹ it extends from 1.40 to 7.25 meV. Each energy has an independent standard error $\sigma$ = 0.01 meV, and $q_0$ is error-free. What are the mass and Fermi wave vectors, where does the gap close, and with what errors?

## Answer

**Model.** Take a two-dimensional gas at zero temperature with bands $\varepsilon_\uparrow=\hbar^2k^2/2m$ and $\varepsilon_\downarrow=\varepsilon_\uparrow+D$, both occupied. The constant $D>0$ includes any static exchange shift. A common Fermi level requires

$$D=\frac{\hbar^2(k_\uparrow^2-k_\downarrow^2)}{2m}.$$

**Boundaries.** Moving a majority electron from $\mathbf k$ to the minority state $\mathbf k+\mathbf q$ costs

$$\hbar\omega=D+\frac{\hbar^2q^2}{2m}+\frac{\hbar^2\,\mathbf k\cdot\mathbf q}{m}.$$

Since $k\le k_\uparrow$, this lies between

$$w_\pm(q)=D+\frac{\hbar^2q^2}{2m}\pm\frac{\hbar^2qk_\uparrow}{m}.$$

An empty final state requires $\omega>0$. Conversely, turning $\mathbf k$ around the majority Fermi circle sweeps the whole interval, and every positive value ends above the Fermi level, in an empty state. The continuum therefore fills

$$\max(0,w_-)<\hbar\omega<w_+$$

and collapses to $D$ at $q=0$. The factorisation

$$w_-=\frac{\hbar^2}{2m}(q-q_1)(q-q_2),\qquad q_{1,2}=k_\uparrow\mp k_\downarrow,$$

shows that it is gapless for $q_1<q<q_2$.

**Inversion.** Your line gives $D$. Your lower edge is positive, so the two edges are $E_\pm=w_\pm(q_0)$. Define

$$C=\frac{E_++E_-}{2},\quad W=\frac{E_+-E_-}{2},\quad R=C-D,\quad S=\sqrt{W^2-4RD}.$$

Then $R=\hbar^2q_0^2/2m$ and $W=\hbar^2q_0k_\uparrow/m$, so

$$m=\frac{\hbar^2q_0^2}{2R},\qquad k_\uparrow=\frac{q_0W}{2R},\qquad k_\downarrow=\frac{q_0S}{2R}.$$

This solution needs $R>0$ and $W^2>4RD$. Both hold: $R$ = 0.325 meV, $W$ = 2.925 meV and $S$ = 1.83 meV.

**Errors, to first order.** The shifts $\delta C$, $\delta W$, $\delta D$ are uncorrelated, with variances $\sigma^2/2$, $\sigma^2/2$, $\sigma^2$. With $\delta R=\delta C-\delta D$ and $A=1/R+2D/S^2$,

$$\frac{\delta m}{m}=-\frac{\delta R}{R},\qquad \frac{\delta k_\uparrow}{k_\uparrow}=\frac{\delta W}{W}-\frac{\delta R}{R},\qquad \frac{\delta k_\downarrow}{k_\downarrow}=\frac{W\delta W-2R\,\delta D}{S^2}-A\,\delta R.$$

Adding variances gives

$$\frac{\sigma_m}{m}=\sqrt{\frac32}\,\frac{\sigma}{R},\qquad \frac{\sigma_\uparrow}{k_\uparrow}=\sigma\sqrt{\frac{1}{2W^2}+\frac{3}{2R^2}},$$

$$\frac{\sigma_\downarrow}{k_\downarrow}=\sigma\sqrt{\frac{W^2}{2S^4}+\frac{A^2}{2}+\left(A-\frac{2R}{S^2}\right)^2}.$$

For the closing points, put $x=q/q_0$ and write the lower boundary directly in the data:

$$w_-=D(1-x^2)+E_-\frac{x(x+1)}{2}+E_+\frac{x(x-1)}{2}.$$

At the roots $x_i=q_i/q_0$ its slope is $\mp S$, so they shift by $\pm\delta w_-/S$. Hence

$$\sigma_{q_i}=\frac{q_0\sigma}{S}\sqrt{(1-x_i^2)^2+\frac{x_i^2(1+x_i^2)}{2}}.$$

**Results for the model**, with $m_e$ the free-electron mass:

| Quantity | Value | Standard error |
|---|---|---|
| $D$ (meV) | 4.00 | 0.01 |
| $m/m_e$ | 0.106 | 0.004 |
| $k_\uparrow$ (μm⁻¹) | 135 | 5 |
| $k_\downarrow$ (μm⁻¹) | 85 | 6 |
| $q_1$ (μm⁻¹) | 50.5 | 0.5 |
| $q_2$ (μm⁻¹) | 220 | 11 |

The recoil energy $R$, a difference of two energies each more than ten times larger, dominates the errors of both Fermi wave vectors and shifts them in the same direction. These shifts largely cancel in their difference: $q_1$ is known to 0.96 %, although $k_\uparrow$ is known to 3.8 % and $k_\downarrow$ to 6.6 %.